**Residence-time variance of a closed axially dispersed reactor**

The program tests the relative variance $\sigma_t^2/\tau^2=2/\mathrm{Pe}-2(1-e^{-\mathrm{Pe}})/\mathrm{Pe}^2$, where $\tau=L/u$ is the mean residence time and $\mathrm{Pe}=uL/D$ for length $L$, gas speed $u$ and dispersion coefficient $D$. It asserts agreement with a conservative finite-volume model at five values of Pe from 0.1 to 50; the largest relative discrepancy in the variance is $8.0\times10^{-5}$. It also asserts the mean, the first-moment profile, the Laplace transform and the approach of the washout curve to that of a stirred tank at small Pe. For a channel at 1 Torr and 650 K, with the gas speed taken as uniform across it, the time to reach an exit fraction of $10^{-4}$ falls from 9.47 s at 20 sccm to 0.107 s at 500 sccm. Further assertions show that, at uniform pressure, the effect of finite feed and exit slits shrinks as they narrow, and that the wall-retention formulas match the finite-volume model. With a linear wall law and the illustrative adsorption parameters, wall retention raises the variance at 100 sccm by 69%.

## Check in Python

```python
"""
Residence-time variance of an axially dispersed reactor with closed ends.
Result under test: variance / tau^2 = 2/Pe - 2*(1 - exp(-Pe))/Pe^2,
where tau = L/u is the mean residence time, Pe = u*L/D, L the length,
u the mean gas speed and D the axial dispersion coefficient.
As Pe -> 0 the whole washout curve becomes exp(-t/tau).
The independent side is a conservative finite-volume model of the reactor.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import expm, lu_factor, lu_solve
from scipy.optimize import brentq
from scipy.stats import norm

mp.mp.dps = 25


def variance_formula(pe):
    return 2 / pe + 2 * np.expm1(-pe) / pe**2


def transfer(s, pe):
    """Laplace transform of the residence-time density, time in units of tau."""
    a = mp.sqrt(1 + 4 * s / pe)
    bottom = ((1 + a)**2 * mp.exp(a * pe / 2)
              - (1 - a)**2 * mp.exp(-a * pe / 2))
    return 4 * a * mp.exp(mp.mpf(pe) / 2) / bottom


def build(dx, area, diffusivity, flow):
    """Volumes V and matrix K of V dc/dt = -K c + feed, ends closed."""
    n = len(dx)
    g = 2 * area * diffusivity / dx
    K = np.zeros((n, n))
    for i in range(n - 1):
        total = g[i] + g[i + 1]
        conductance = g[i] * g[i + 1] / total
        weight = g[i] / total
        left = flow * weight + conductance
        right = flow * (1 - weight) - conductance
        K[i, i] += left
        K[i, i + 1] += right
        K[i + 1, i] -= left
        K[i + 1, i + 1] -= right
    K[-1, -1] += flow
    return K, dx * area


def unit_reactor(pe, n):
    return build(np.full(n, 1 / n), np.ones(n), 1 / pe, 1.0)


def time_moments(K, V, flow, wall_ratio=0.0, t_des=0.0, order=3):
    """Time moments of the pulse response in every cell (last cell = exit)."""
    factors = lu_factor(K)
    feed = np.zeros(len(V))
    feed[0] = flow
    gas = lu_solve(factors, feed)
    wall = wall_ratio * gas
    result = [gas]
    for k in range(1, order + 1):
        new_gas = lu_solve(factors, k * V * (gas + wall))
        wall = wall_ratio * new_gas + k * t_des * wall
        gas = new_gas
        result.append(gas)
    return result


def exit_variance(moments):
    return moments[2][-1] - moments[1][-1]**2


def washout_fv(pe, theta, n):
    """Exit concentration at time theta after a full reactor gets clean feed."""
    K, V = unit_reactor(pe, n)
    return (expm(-K / V[:, None] * theta) @ np.ones(n))[-1]


def washout_laplace(pe, theta):
    value = mp.invertlaplace(lambda s: (1 - transfer(s, pe)) / s,
                             theta, method="talbot")
    return float(mp.re(value))


# ---- variance, mean, first-moment profile and transform against the model
print("Pe, variance/tau^2: finite volume, formula (dimensionless)")
worst = 0.0
n_cells = 400
x_mid = (np.arange(n_cells) + 0.5) / n_cells
for pe in (0.1, 1.0, 5.0, 20.0, 50.0):
    K, V = unit_reactor(pe, n_cells)
    mom = time_moments(K, V, 1.0)
    numeric, formula = exit_variance(mom), variance_formula(pe)
    worst = max(worst, abs(numeric / formula - 1))
    print(f"  {pe:5.1f}  {numeric:.5f}  {formula:.5f}")
    assert abs(mom[0][-1] - 1) < 1e-8 and abs(mom[1][-1] - 1) < 1e-8
    profile = x_mid + (1 - np.exp(-pe * (1 - x_mid))) / pe
    assert np.max(np.abs(mom[1] - profile)) < 1e-3
    for s in (0.4, 1.7):
        feed = np.zeros(n_cells)
        feed[0] = 1.0
        direct = np.linalg.solve(K + s * np.diag(V), feed)[-1]
        assert abs(direct - float(transfer(s, pe))) < 1e-3
assert worst < 2e-3
print(f"Largest relative discrepancy: {worst:.1e}")

# ---- both limits, including the complete distribution at small Pe
K, V = unit_reactor(0.1, n_cells)
small_pe_variance = exit_variance(time_moments(K, V, 1.0))
assert abs(small_pe_variance - (1 - 0.1 / 3 + 0.1**2 / 12)) < 5e-5
K, V = unit_reactor(50.0, n_cells)
assert abs(exit_variance(time_moments(K, V, 1.0)) * 50 / 2 - 1) < 0.03
gaps = []
for pe in (0.1, 0.01):
    gap = max(abs(washout_fv(pe, th, 60) - np.exp(-th))
              for th in (0.2, 0.5, 1.0, 2.0, 4.0))
    gaps.append(gap)
    print(f"Pe={pe}: largest washout gap to stirred tank = {gap:.2e}")
assert gaps[0] < 0.05 and gaps[1] < gaps[0] / 5
K, V = unit_reactor(0.01, 100)
third = time_moments(K, V, 1.0)[3][-1]
assert abs(third - 6) < 0.06
print(f"Pe=0.01: third moment/tau^3 = {third:.3f} (stirred tank: 6)")

# ---- cross-channel results used to size neglected effects
ny = 2000
y = (np.arange(ny) + 0.5) / ny
shear_flux = np.cumsum(6 * y * (1 - y) - 1) / ny
shear_coefficient = np.mean(shear_flux**2)
assert abs(shear_coefficient * 210 - 1) < 1e-3
m = 300
laplacian = (np.diag(np.full(m, 2.0)) - np.diag(np.ones(m - 1), 1)
             - np.diag(np.ones(m - 1), -1)) * m**2
laplacian[0, 0] = laplacian[-1, -1] = 3.0 * m**2
mean_speed = np.mean(np.linalg.solve(laplacian, np.ones(m)))
assert abs(12 * mean_speed - 1) < 1e-3

# ---- worked example: illustrative channel and flow conditions
torr = const.torr
pressure, temperature = 1.0 * torr, 650.0
length, width, gap_height = 0.300, 0.300, 0.010
diffusivity = 200e-4
viscosity = 3.0e-5
carrier_mass = 28.0 * const.atomic_mass
area = width * gap_height
residual = 1e-4
print(f"Pressure {pressure/torr:.1f} Torr, temperature {temperature:.0f} K")
print(f"Length {length*1e3:.0f} mm, width {width*1e3:.0f} mm, "
      f"gap {gap_height*1e3:.0f} mm")
print(f"Diffusivity {diffusivity*1e4:.0f} cm2/s, "
      f"viscosity {viscosity:.1e} Pa s")
print(f"Purge target: exit fraction {residual:.0e}")
stirred_purge = -np.log(residual)
print(f"Stirred-tank purge time / tau = {stirred_purge:.3f}")

saved = {}
for sccm in (20.0, 100.0, 500.0):
    flow = (sccm * 1e-6 / 60 * const.atm / pressure
            * temperature / const.zero_Celsius)
    speed = flow / area
    tau = length / speed
    pe = speed * length / diffusivity
    rel_var = variance_formula(pe)
    purge = brentq(lambda th: washout_laplace(pe, th) - residual,
                   0.5, 12.0, xtol=1e-6)
    check = washout_fv(pe, purge, 400)
    assert abs(check / residual - 1) < 0.05
    gaussian = 1 + norm.isf(residual) * np.sqrt(rel_var)
    assert gaussian < purge < stirred_purge
    shear = (speed * gap_height / diffusivity)**2 / 210
    drop = 12 * viscosity * speed * length / gap_height**2 / pressure
    density = pressure * carrier_mass / (const.k * temperature)
    reynolds = density * speed * gap_height / viscosity
    print(f"Flow {sccm:.0f} sccm: speed {speed*100:.1f} cm/s, "
          f"tau {tau*1e3:.1f} ms, Pe {pe:.3f}")
    print(f"  variance/tau^2 {rel_var:.4f}; 2/Pe alone {2/pe:.4f}; "
          f"std dev {np.sqrt(rel_var)*tau*1e3:.1f} ms")
    print(f"  purge {purge:.3f} tau = {purge*tau*1e3:.0f} ms; "
          f"Gaussian estimate {gaussian:.3f} tau")
    print(f"  no-slip cross-gap shear adds {shear*100:.3f} % to D; pressure drop "
          f"{drop*100:.2f} %; Reynolds {reynolds:.3f}")
    saved[sccm] = (flow, speed, tau, pe, rel_var)

flow, speed, tau, pe, rel_var = saved[100.0]
free_path = (viscosity / pressure
             * np.sqrt(np.pi * const.k * temperature / (2 * carrier_mass)))
print("Neglected effects at 100 sccm:")
print(f"  mean free path {free_path*1e3:.3f} mm, "
      f"Knudsen number {free_path/gap_height:.4f}")
print(f"  cross-gap diffusion time "
      f"{gap_height**2/(np.pi**2*diffusivity)*1e3:.2f} ms")

# ---- finite feed and exit slits, at uniform pressure, in place of closed ends
slit_length, n_slit, n_main = 0.020, 80, 600
deviations = []
for slit_height in (0.002, 0.001):
    dx = np.concatenate([np.full(n_slit, slit_length / n_slit),
                         np.full(n_main, length / n_main),
                         np.full(n_slit, slit_length / n_slit)])
    areas = np.concatenate([np.full(n_slit, width * slit_height),
                            np.full(n_main, area),
                            np.full(n_slit, width * slit_height)])
    K, V = build(dx, areas, diffusivity, flow)
    total_var = exit_variance(time_moments(K, V, flow, order=2))
    deviations.append(total_var / (rel_var * tau**2) - 1)
    print(f"  slits {slit_height*1e3:.0f} mm high, {slit_length*1e3:.0f} mm "
          f"long: variance change {deviations[-1]*100:.3f} %")
assert 0 < deviations[1] < deviations[0] / 3
assert deviations[0] < 0.02

# ---- reversible wall adsorption, illustrative strength and desorption time
precursor_pressure = 0.05 * torr
weakly_held = 0.2e18
t_des = 0.200
gas_density = precursor_pressure / (const.k * temperature)
wall_ratio = 2 * weakly_held / (gap_height * gas_density)
K, V = build(np.full(n_main, length / n_main), np.full(n_main, area),
             diffusivity, flow)
mom = time_moments(K, V, flow, wall_ratio, t_des, order=2)
wall_var = ((1 + wall_ratio)**2 * rel_var * tau**2
            + 2 * wall_ratio * t_des * tau)
assert abs(mom[1][-1] / ((1 + wall_ratio) * tau) - 1) < 1e-7
assert abs(exit_variance(mom) / wall_var - 1) < 2e-3
print(f"  precursor {precursor_pressure/torr:.2f} Torr, reversibly held "
      f"{weakly_held*1e-18:.1f} per nm2")
print(f"  desorption time {t_des*1e3:.0f} ms, "
      f"wall/gas inventory {wall_ratio:.4f}")
print(f"  with wall: mean {(1+wall_ratio)*tau*1e3:.1f} ms, "
      f"std dev {np.sqrt(wall_var)*1e3:.1f} ms")
print(f"  wall raises variance by {(wall_var/(rel_var*tau**2)-1)*100:.1f} %")
print("checks complete")
```

Output:

```
Pe, variance/tau^2: finite volume, formula (dimensionless)
    0.1  0.96748  0.96748
    1.0  0.73576  0.73576
    5.0  0.32054  0.32054
   20.0  0.09500  0.09500
   50.0  0.03920  0.03920
Largest relative discrepancy: 8.0e-05
Pe=0.1: largest washout gap to stirred tank = 1.11e-02
Pe=0.01: largest washout gap to stirred tank = 1.09e-03
Pe=0.01: third moment/tau^3 = 5.980 (stirred tank: 6)
Pressure 1.0 Torr, temperature 650 K
Length 300 mm, width 300 mm, gap 10 mm
Diffusivity 200 cm2/s, viscosity 3.0e-05 Pa s
Purge target: exit fraction 1e-04
Stirred-tank purge time / tau = 9.210
Flow 20 sccm: speed 20.1 cm/s, tau 1492.9 ms, Pe 3.014
  variance/tau^2 0.4542; 2/Pe alone 0.6635; std dev 1006.1 ms
  purge 6.344 tau = 9471 ms; Gaussian estimate 3.506 tau
  no-slip cross-gap shear adds 0.005 % to D; pressure drop 0.16 %; Reynolds 0.046
Flow 100 sccm: speed 100.5 cm/s, tau 298.6 ms, Pe 15.071
  variance/tau^2 0.1239; 2/Pe alone 0.1327; std dev 105.1 ms
  purge 3.214 tau = 960 ms; Gaussian estimate 2.309 tau
  no-slip cross-gap shear adds 0.120 % to D; pressure drop 0.81 %; Reynolds 0.231
Flow 500 sccm: speed 502.4 cm/s, tau 59.7 ms, Pe 75.355
  variance/tau^2 0.0262; 2/Pe alone 0.0265; std dev 9.7 ms
  purge 1.784 tau = 107 ms; Gaussian estimate 1.602 tau
  no-slip cross-gap shear adds 3.004 % to D; pressure drop 4.07 %; Reynolds 1.157
Neglected effects at 100 sccm:
  mean free path 0.124 mm, Knudsen number 0.0124
  cross-gap diffusion time 0.51 ms
  slits 2 mm high, 20 mm long: variance change 0.657 %
  slits 1 mm high, 20 mm long: variance change 0.156 %
  precursor 0.05 Torr, reversibly held 0.2 per nm2
  desorption time 200 ms, wall/gas inventory 0.0538
  with wall: mean 314.7 ms, std dev 136.7 ms
  wall raises variance by 69.3 %
checks complete
```
